# Surface curvature and the Fowler-Nordheim exponent of a spherical asperity: verification in Python

```python
"""
Tunnelling from a metal sphere of radius R into a dielectric, no image force.
Result under test: the WKB exponent G in T ~ exp(-G) obeys
    G / G_flat = 1 + (4/5) eps + (24/35) eps^2 + ... = 2F1(1, 2; 5/2; eps),
    eps = phi / (e E R),
phi: barrier height, E: local surface field, F = e E: force on the electron,
G_flat = 4 sqrt(2 m) phi^(3/2) / (3 hbar F): planar Fowler-Nordheim exponent.
Energies are in eV, lengths in nm, forces in eV/nm (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import hyp2f1, zeta

nodes, weights = np.polynomial.legendre.leggauss(80)
angle = (nodes + 1) * np.pi / 4
angle_weight = weights * np.pi / 4


def root_integral(barrier, start, stop, gap=np.inf):
    """Integral of sqrt(U (1 - U/gap)); the sin^2 map smooths both ends."""
    x = start + (stop - start) * np.sin(angle) ** 2
    u = np.maximum(barrier(x), 0.0)
    jacobian = (stop - start) * np.sin(2 * angle)
    return np.sum(angle_weight * np.sqrt(u * (1 - u / gap)) * jacobian)


def energy_drop(shape, x, force, radius):
    """Energy drop at distance x from the surface, from Laplace's equation."""
    r = radius + x
    if shape == "flat":
        return force * x
    if shape == "sphere":
        return force * radius * x / r
    if shape == "boss":      # apex of a hemisphere on a plate
        return force / 3 * (r - radius ** 3 / r ** 2)
    if shape == "cylinder":
        return force * radius * np.log1p(x / radius)
    raise ValueError(shape)


def barrier_integral(shape, phi, force, radius, gap=np.inf):
    def barrier(x):
        return phi - energy_drop(shape, x, force, radius)
    width = phi / force
    exit_point = brentq(barrier, 0.5 * width, 20 * width, xtol=1e-13)
    return root_integral(barrier, 0.0, exit_point, gap)


# ---- Curvature coefficients from quadrature of the barriers ----
def first_coefficient(shape, eps):
    flat = barrier_integral("flat", 1.0, 1.0, 1.0)
    return (barrier_integral(shape, 1.0, 1.0, 1 / eps) / flat - 1) / eps


def extrapolate(function, eps=0.01):
    """Remove the error linear in eps."""
    return 2 * function(eps / 2) - function(eps)


coefficient = {s: extrapolate(lambda e, s=s: first_coefficient(s, e))
               for s in ("sphere", "boss", "cylinder")}
second = extrapolate(lambda e: (first_coefficient("sphere", e) - 4 / 5) / e)
assert abs(barrier_integral("flat", 1.0, 1.0, 1.0) - 2 / 3) < 1e-10
assert abs(coefficient["sphere"] - 4 / 5) < 2e-4
assert abs(coefficient["boss"] - 4 / 5) < 2e-4
assert abs(coefficient["cylinder"] - 2 / 5) < 2e-4
assert abs(second - 24 / 35) < 1e-3


def slope_factor(phi, force, radius):
    """Slope of the exponent against 1/F, divided by the planar slope."""
    h = 1e-3 / force
    high = barrier_integral("sphere", phi, 1 / (1 / force + h), radius)
    low = barrier_integral("sphere", phi, 1 / (1 / force - h), radius)
    return (high - low) / (2 * h) / (2 / 3 * phi ** 1.5)


slope_coefficient = extrapolate(
    lambda e: (slope_factor(1.0, 1.0, 1 / e) - 1) / e)
assert abs(slope_coefficient - 8 / 5) < 1e-3

# ---- Worked example: rough values for copper / organosilicate low-k ----
phi = 3.5                # barrier, eV
mass_ratio = 0.42        # tunnelling mass / electron mass
mean_field = 2.5         # MV/cm
radius = 20.0            # nm
spacing = 100.0          # nm
temperature = 378.0      # K
optical_permittivity = 2.0
band_gap = 8.0           # eV
breakdown_field = 8.0    # MV/cm
step = 1e-5
field_gain = energy_drop("boss", step, 3.0, radius) / step
assert abs(field_gain - 3) < 1e-4
# An applied force f gives the boss potential f (r - R^3/r^2): apex gain 3.
apex_gain = ((radius + step) - radius ** 3 / (radius + step) ** 2) / step
local_field = mean_field * round(apex_gain, 4)
force = 0.1 * local_field
wave_factor = (np.sqrt(2 * mass_ratio * const.m_e * const.e)
               / const.hbar * 1e-9)          # sqrt(2m)/hbar, eV^-1/2 nm^-1
eps = phi / (force * radius)


def exponent(shape, r=radius, gap=np.inf):
    return 2 * wave_factor * barrier_integral(shape, phi, force, r, gap)


G_flat = 4 * wave_factor * phi ** 1.5 / (3 * force)
G_sphere, G_boss = exponent("sphere"), exponent("boss")
leading = 1 + 4 * eps / 5
assert abs(exponent("flat") / G_flat - 1) < 1e-9
assert abs(G_sphere / G_flat - hyp2f1(1, 2, 2.5, eps)) < 1e-8


# ---- Wave equation: outgoing wave integrated back to the surface ----
def log_transmission(shape, far=25.0, metal_energy=7.0):
    def barrier(x):
        return phi - energy_drop(shape, x, force, radius)
    u_far = barrier(far)
    du_far = (barrier(far + 1e-4) - barrier(far - 1e-4)) / 2e-4
    k_far = wave_factor * np.sqrt(-u_far)
    start = np.array([1.0, 1j * k_far - du_far / (4 * u_far)], complex)
    solution = solve_ivp(
        lambda x, y: np.array([y[1], wave_factor ** 2 * barrier(x) * y[0]]),
        (far, 0.0), start, method="DOP853", rtol=1e-9, atol=1e-11)
    assert solution.success
    psi, dpsi = solution.y[:, -1]
    k_metal = wave_factor * np.sqrt(metal_energy)
    incident = (psi + dpsi / (1j * k_metal)) / 2
    return np.log(k_far / (k_metal * abs(incident) ** 2))


wave_difference = log_transmission("flat") - log_transmission("sphere")
assert abs(wave_difference - (G_sphere - G_flat)) < 0.03

# ---- Current density: supply of electrons times exp(-G) ----
# Simplification: G depends on the normal energy alone, as for a plane.
# On a sphere angular momentum is conserved, so transverse energy partly
# becomes radial; this lowers the flat/sphere ratio at 0 K to about 1.2e4.
thermal = const.k * temperature / const.e
energy = np.linspace(-2.0, 2.0, 40001)       # relative to the Fermi level
height = phi - energy
G_flat_energy = 4 * wave_factor * height ** 1.5 / (3 * force)
G_sphere_energy = G_flat_energy * hyp2f1(1, 2, 2.5, height / (force * radius))
cold_supply = np.maximum(-energy, 0.0)
warm_supply = thermal * np.logaddexp(0.0, -energy / thermal)
cold_flat = np.sum(cold_supply * np.exp(-G_flat_energy))
cold_sphere = np.sum(cold_supply * np.exp(-G_sphere_energy))
warm_flat = np.sum(warm_supply * np.exp(-G_flat_energy))
warm_sphere = np.sum(warm_supply * np.exp(-G_sphere_energy))
p = thermal * 1.5 * G_flat / phi
assert abs(warm_flat / cold_flat / (np.pi * p / np.sin(np.pi * p)) - 1) < 0.1

# ---- Neglected effects ----
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm


def image_exponent(shape):
    """Planar image energy added to the barrier."""
    def barrier(x):
        return (phi - energy_drop(shape, x, force, radius)
                - coulomb / (4 * optical_permittivity * x))
    inner = brentq(barrier, 1e-4, 1.0, xtol=1e-13)
    outer = brentq(barrier, 1.0, 12.0, xtol=1e-13)
    return 2 * wave_factor * root_integral(barrier, inner, outer)


f = coulomb * force / (optical_permittivity * phi ** 2)
assert abs(image_exponent("flat") / G_flat
           - (1 - f + f * np.log(f) / 6)) < 0.004
image_change = image_exponent("sphere") / G_sphere - 1
band_flat = exponent("flat", gap=band_gap) / G_flat - 1
band_change = exponent("sphere", gap=band_gap) / G_sphere - 1
assert band_flat < 0 and abs(band_flat + 0.3 * phi / band_gap) < 0.03
electrode_change = zeta(3) / 2 * (radius / spacing) ** 3
# Explicit sum over the image dipoles of the boss in the two plates.
n = np.arange(1, 2001)
dipole_sum = np.sum(4 * radius ** 3 / (2 * n * spacing) ** 3)
assert abs(dipole_sum / electrode_change - 1) < 1e-5
apparent = phi * slope_factor(phi, force, radius) ** (2 / 3)

# ---- Output ----
print("TESTS")
for shape, value in coefficient.items():
    print(f"first coefficient, {shape}: {value:.4f}")
print(f"second coefficient, sphere: {second:.4f}")
print(f"slope coefficient, sphere: {slope_coefficient:.4f}")
print("INPUTS (rough values)")
print(f"barrier: {phi:.2f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} m_e")
print(f"radius: {radius:.0f} nm, spacing: {spacing:.0f} nm")
print(f"mean field: {mean_field:.2f} MV/cm")
print(f"apex field gain: {apex_gain:.3f}")
print(f"local field: {local_field:.2f} MV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"optical permittivity: {optical_permittivity:.1f}")
print(f"band gap: {band_gap:.1f} eV")
print(f"breakdown field: {breakdown_field:.1f} MV/cm")
print("RESULTS")
print(f"sqrt(2m)/hbar: {wave_factor:.4f} eV^-1/2 nm^-1")
print(f"eps = phi/(eER): {eps:.4f}")
print(f"exit point, flat: {phi / force:.3f} nm")
print(f"exit point, sphere: {phi / force / (1 - eps):.3f} nm")
print(f"exponent, flat: {G_flat:.3f}")
print(f"factor, leading: {leading:.4f}")
print(f"factor, second order: {leading + 24 * eps ** 2 / 35:.4f}")
print(f"factor, full sphere: {G_sphere / G_flat:.4f}")
print(f"factor, boss apex: {G_boss / G_flat:.4f}")
print(f"exponent, leading: {G_flat * leading:.3f}")
print(f"exponent, full sphere: {G_sphere:.3f}")
print(f"exponent rise, WKB: {G_sphere - G_flat:.4f}")
print(f"exponent rise, wave equation: {wave_difference:.4f}")
print(f"T flat/sphere, leading: {np.exp(G_flat * (leading - 1)):.4g}")
print(f"T flat/sphere, full: {np.exp(G_sphere - G_flat):.4g}")
print(f"T flat/boss apex: {np.exp(G_boss - G_flat):.4g}")
print(f"J flat/sphere at 0 K, normal energy only: {cold_flat / cold_sphere:.4g}")
print(f"apparent barrier from slope: {apparent:.3f} eV")
print("RADIUS SCAN: R (nm), eps, leading, full, T flat/sphere")
for r in (10.0, 20.0, 40.0, 100.0):
    e = phi / (force * r)
    G = exponent("sphere", r)
    print(f"{r:.0f}  {e:.4f}  {1 + 0.8 * e:.4f}  {G / G_flat:.4f}"
          f"  {np.exp(G - G_flat):.4g}")
print("NEGLECTED EFFECTS (sphere)")
print(f"image force, change of exponent: {100 * image_change:.2f} %")
print(f"two-band, change of exponent: {100 * band_change:.2f} %")
print(f"current gain by temperature, flat: {warm_flat / cold_flat:.3f}")
print(f"current gain by temperature: {warm_sphere / cold_sphere:.3f}")
print(f"opposite plate, field change: {100 * electrode_change:.2f} %")
print(f"local field / breakdown field: {local_field / breakdown_field:.3f}")
print(f"mid-action trap, gain: {G_sphere / 2 / np.log(10):.2f} decades")
print("all good")
```

It prints:

```
TESTS
first coefficient, sphere: 0.8000
first coefficient, boss: 0.8000
first coefficient, cylinder: 0.4000
second coefficient, sphere: 0.6857
slope coefficient, sphere: 1.5999
INPUTS (rough values)
barrier: 3.50 eV
tunnelling mass: 0.42 m_e
radius: 20 nm, spacing: 100 nm
mean field: 2.50 MV/cm
apex field gain: 3.000
local field: 7.50 MV/cm
temperature: 378 K
optical permittivity: 2.0
band gap: 8.0 eV
breakdown field: 8.0 MV/cm
RESULTS
sqrt(2m)/hbar: 3.3202 eV^-1/2 nm^-1
eps = phi/(eER): 0.2333
exit point, flat: 4.667 nm
exit point, sphere: 6.087 nm
exponent, flat: 38.649
factor, leading: 1.1867
factor, second order: 1.2240
factor, full sphere: 1.2338
factor, boss apex: 1.2102
exponent, leading: 45.864
exponent, full sphere: 47.687
exponent rise, WKB: 9.0377
exponent rise, wave equation: 9.0370
T flat/sphere, leading: 1359
T flat/sphere, full: 8414
T flat/boss apex: 3376
J flat/sphere at 0 K, normal energy only: 1.732e+04
apparent barrier from slope: 4.642 eV
RADIUS SCAN: R (nm), eps, leading, full, T flat/sphere
10  0.4667  1.3733  1.6310  3.909e+10
20  0.2333  1.1867  1.2338  8414
40  0.1167  1.0933  1.1037  55.14
100  0.0467  1.0373  1.0389  4.496
NEGLECTED EFFECTS (sphere)
image force, change of exponent: -5.93 %
two-band, change of exponent: -13.45 %
current gain by temperature, flat: 1.718
current gain by temperature: 3.517
opposite plate, field change: 0.48 %
local field / breakdown field: 0.938
mid-action trap, gain: 10.36 decades
all good
```
